# Margin comments on the depletion width of a lateral junction: the medium without end

**Beside the result.** A doped layer lies in the plane $z=0$ of a medium with absolute permittivity $\varepsilon$. For $x>0$ it carries $N$ ionised donors per area, for $x<0$ equally many ionised acceptors. With $V$ the electrostatic potential step from the p side to the n side and $e>0$, the depleted strip $|x|<l$ has the width

$$W_0=2l=\frac{2\varepsilon V}{eN}.$$

Against a coplanar metal sheet the width is $W_0^{\rm m}=4\varepsilon V/(\pi eN)$. The premises are:

- The layer is thin, has no in-plane polarisation of its own, and is uniform along $y$.
- The strip holds no mobile carriers, so its net charge per area is $\sigma=\pm eN$.
- Outside the strip the layer is an ideal conductor at potential $\pm V/2$.
- The medium is isotropic and fills all space.

The last premise is the one examined here. It is replaced by two conducting planes at $z=\pm d$, and the other premises stay.

**Beside "solve the mixed boundary problem".** Put $\zeta=x+iz$ and $F=E_x-iE_z$. In the charge-free region $z>0$ the field has neither divergence nor curl, which are the Cauchy–Riemann conditions for $F$. Mirror symmetry and Gauss's law give $E_z=\sigma/(2\varepsilon)$ just above the layer. Hence

- for $|x|<l$: $\operatorname{Im}F=-\dfrac{eN}{2\varepsilon}\,\mathrm{sgn}\,x$,
- for $|x|>l$: $\operatorname{Re}F=0$.

The function

$$F(\zeta)=-\frac{i\,eN}{\pi\varepsilon}\arcsin\frac{l}{\zeta}$$

meets both conditions. For $\zeta$ in the upper half-plane, $l/\zeta$ lies in the lower one, where the principal arcsine is analytic. Just above the strip its value is $\pm\pi/2-i\,\mathrm{arcosh}(l/|x|)$, so

$$E_x=-\frac{eN}{\pi\varepsilon}\,\mathrm{arcosh}\frac{l}{|x|}.$$

The mobile charge must vanish continuously at $|x|=l$. This excludes added terms that diverge there, such as a multiple of $1/\sqrt{l^2-\zeta^2}$.

**Beside "integrating gives $V$".** The integral needed is $\int_0^1\mathrm{arcosh}(1/u)\,du=\pi/2$. Therefore

$$V=\frac{2eN}{\pi\varepsilon}\int_0^l\mathrm{arcosh}\frac{l}{x}\,dx=\frac{eNl}{\varepsilon},$$

which is the stated $W_0$.

**Where the endless medium entered.** It entered as the condition $F\to0$ for $|\zeta|\to\infty$ throughout the upper half-plane. Far from the strip the solution becomes $F\simeq -iV/(\pi\zeta)$. At the point $x=0$, $z=d$ this is a field $E_x=-V/(\pi d)$, parallel to the plane that is to be inserted. A conducting plane requires $E_x=0$ there, so the solution has to change.

**What must be said about the planes.** Their potential is part of the problem. Here both planes are held at potential zero, midway between the two conducting sides. The potential then stays odd in $x$, and the strip stays centred. The new condition is $\operatorname{Re}F=0$ on $z=d$.

**Solving it without a new integral.** The map

$$s(\zeta)=\tanh\frac{\pi\zeta}{2d}$$

takes the region $0<z<d$ to the upper half-plane. The layer becomes $|s|<1$ and the plane becomes $|s|>1$. With $k=\tanh(\pi l/2d)$, the depleted strip is $|s|<k$. On all the rest of the real $s$ axis, $\operatorname{Re}F=0$. This is the earlier problem with $l/\zeta$ replaced by $k/s$:

$$F(\zeta)=-\frac{i\,eN}{\pi\varepsilon}\arcsin\frac{\tanh(\pi l/2d)}{\tanh(\pi\zeta/2d)}.$$

**Reading off the potential.** Far out on the n side, $s\to1$ and $E_z\to(eN/\pi\varepsilon)\arcsin k$. There the layer at $V/2$ faces a plane at zero across the distance $d$, so $E_z=V/(2d)$. Equating the two gives

$$V=\frac{2eNd}{\pi\varepsilon}\arcsin\!\left(\tanh\frac{\pi l}{2d}\right).$$

Solved for the new width $W=2l$, this is

$$W=\frac{4d}{\pi}\,\mathrm{artanh}\!\left(\sin\frac{\pi W_0}{4d}\right),\qquad W_0<2d.$$

**The first correction.** From $\mathrm{artanh}(\sin u)=u+u^3/6+\dots$ with $u=\pi W_0/(4d)$,

$$\boxed{W\simeq W_0\left(1+\frac{\pi^2W_0^2}{96\,d^2}\right)}$$

The planes widen the strip. For $0<x<l$ the ratio $\tanh(\pi l/2d)/\tanh(\pi x/2d)$ is smaller than $l/x$, because $y/\tanh y$ increases with $y$. A strip of given length therefore supports a smaller potential step, and a given step needs a longer strip.

**Why the term in $W_0/d$ is missing.** Let the strip shrink at fixed $V$. The solution becomes

$$F=-\frac{iV}{2d}\coth\frac{\pi\zeta}{2d}=-i\left(\frac{V}{\pi\zeta}+\frac{\pi V\zeta}{12d^2}+\dots\right).$$

The first term is the field without planes. The second adds $\pi Vx/(12d^2)$ to $E_z$ above the layer. At $x=l$, with $V=eNl/\varepsilon$ to leading order, this addition is of order $l^2/d^2$ relative to $eN/\varepsilon$. A constant addition would be of order $l/d$, but it is even in $x$ and the symmetry forbids it.

**What becomes of the $1/x$ tail.** Without planes the net charge for $x>l$ is

$$\sigma=\frac{2eN}{\pi}\arcsin\frac lx\;\to\;\frac{2\varepsilon V}{\pi x}.$$

Its integral grows as the logarithm of the device length, and so does the capacitance. With planes $\sigma$ tends to the constant $\varepsilon V/d$, and the charge on a long side grows in proportion to its length. The bound $W_0<2d$ says that this constant stays below $eN$. As $W_0$ approaches $2d$, the planes deplete the whole layer and $W$ diverges.

**Numbers for doped WSe₂ in hBN.** The model is one WSe₂ layer between two hBN sheets whose outer faces carry the conducting planes. The layer is assumed to keep the lateral lattice constant of the 2H crystal, $a=$ 3.282 Å at 300 K (compiled value, arXiv:1605.07067). Its hexagonal cell has the area $\sqrt3a^2/2$ and holds one W site. An assumed net fraction $f=$ 0.3 % of ionised dopants per W site, on either side, gives

$$N=\frac{2f}{\sqrt3\,a^2},$$

or 3.22 × 10¹² cm⁻². Further assumed parameters are a relative permittivity of 4 for the medium, a step $V=$ 1.2 V and a distance $d=$ 20 nm.

The endless medium gives $W_0=$ 16.5 nm. The first correction adds 6.99 %, and the full formula gives $W=$ 17.8 nm. Other assumed distances give:

| $d$ (nm) | first correction (%) | full correction (%) |
|---|---|---|
| 10 | 28.0 | 52.6 |
| 20 | 6.99 | 7.83 |
| 40 | 1.75 | 1.80 |

In each row the first correction lies below the full one. It falls to 1 % at $d=\pi W_0/\sqrt{96p}$, with $p$ taken as a fraction, which is 52.9 nm in this model.

**Beside the metal formula: the correction is linear.** Let an ideal metal sheet fill $x<0$ at potential zero, and hold both planes at that same potential. The n-type layer is depleted for $0<x<W$ and conducts at potential $V$ beyond. The charge may diverge at the metal's edge but must be continuous at $x=W$. The solution is

$$F=-\frac{eN}{2\varepsilon}\left[i+\sqrt{\frac{1-e^{-\pi(W-\zeta)/d}}{e^{\pi\zeta/d}-1}}\;\right].$$

In the strip the root is real, which leaves $\operatorname{Im}F=-eN/(2\varepsilon)$. On the conductors the root is imaginary, so $\operatorname{Re}F=0$. For $x\to-\infty$ the root tends to $-i$ and the field vanishes, as it must between conductors at equal potential. For $x\to\infty$ the field $E_z$ must equal $V/d$, which gives

$$V=\frac{eNd}{2\varepsilon}\left(1-e^{-\pi W/2d}\right).$$

Solving for the width,

$$W=-\frac{2d}{\pi}\ln\!\left(1-\frac{\pi W_0^{\rm m}}{2d}\right)\simeq W_0^{\rm m}\left(1+\frac{\pi W_0^{\rm m}}{4d}\right),\qquad W_0^{\rm m}<\frac{2d}{\pi}.$$

**Where the linear term comes from.** Relative to the planes, the two conducting sides now have the mean potential $V/2$ instead of zero. To first order in $1/d$ this adds a uniform $E_z=V/(2d)$ above the layer and its mirror image below. That field takes up the charge $\varepsilon V/d$ per area. The strip then acts as if its doping were $N-\varepsilon V/(ed)$. Putting this density into $W_0^{\rm m}$ gives the relative increase $\varepsilon V/(eNd)=\pi W_0^{\rm m}/(4d)$, in agreement with the expansion.

**The two junctions side by side.** Take the same layer and $d=$ 20 nm, with an assumed step of 0.5 V at the metal. Then $W_0^{\rm m}=$ 4.38 nm, which is narrower than the p-n strip. Yet the first correction is 17.2 % and the full one 22.5 %, both larger than their p-n counterparts. The first correction falls to 1 % at $d=\pi W_0^{\rm m}/(4p)$, here 344 nm. In this model the narrower junction needs the more distant planes, because its correction falls as $1/d$ and that of the symmetric junction as $1/d^2$.